\section*{Surface energy of nonstoichiometric hafnia in equilibrium with bulk HfO2}

A hafnia slab with $N_{\rm Hf}$ hafnium atoms, $N_{\rm O}$ oxygen atoms and two equivalent faces of area $A$ has the surface energy
\begin{equation}
\gamma(\mu_{\rm O})=\frac{G_{\rm slab}-N_{\rm Hf}\,g+(2N_{\rm Hf}-N_{\rm O})\,\mu_{\rm O}}{2A}.
\label{main}
\end{equation}
Here $G_{\rm slab}$ is the Gibbs energy of the slab, $g$ that of bulk HfO$_2$ per formula unit, and $\mu_{\rm O}$ the chemical potential of an oxygen atom. The slab is in equilibrium with both the bulk oxide and an oxygen reservoir. An oxygen-poor slab has $2N_{\rm Hf}>N_{\rm O}$, so its surface energy falls as $\mu_{\rm O}$ falls. A stoichiometric slab has a surface energy independent of $\mu_{\rm O}$.

To derive this, take a closed system at fixed temperature and pressure. At first it holds a large crystal of $M$ formula units and a reservoir with $R$ oxygen atoms. The slab is then made from these. All its hafnium comes from the crystal, which keeps $M-N_{\rm Hf}$ units. The dissolved part of the crystal releases $2N_{\rm Hf}$ oxygen atoms, the slab takes $N_{\rm O}$ of them, and the reservoir ends with $R+2N_{\rm Hf}-N_{\rm O}$. Both reservoirs are large enough for $g$ and $\mu_{\rm O}$ to stay constant, and the crystal's own outer surface is held fixed. The change in Gibbs energy is
\begin{align}
\Delta G&=G_{\rm slab}+(M-N_{\rm Hf})g+(2N_{\rm Hf}-N_{\rm O})\mu_{\rm O}-Mg\nonumber\\
&=G_{\rm slab}-N_{\rm Hf}g+(2N_{\rm Hf}-N_{\rm O})\mu_{\rm O}.
\end{align}
This is the reversible work of creating two faces, $2A\gamma$, which proves (\ref{main}).

The same result follows from the general surface excess
\begin{equation}
2A\gamma=G_{\rm slab}-N_{\rm Hf}\mu_{\rm Hf}-N_{\rm O}\mu_{\rm O}.
\label{excess}
\end{equation}
If $dn$ formula units dissolve from the bulk into hafnium and oxygen at these chemical potentials, then $dG=(\mu_{\rm Hf}+2\mu_{\rm O}-g)\,dn$. Since $dn$ may have either sign, equilibrium requires
\begin{equation}
\mu_{\rm Hf}+2\mu_{\rm O}=g.
\label{bulk}
\end{equation}
Putting $\mu_{\rm Hf}=g-2\mu_{\rm O}$ into (\ref{excess}) returns (\ref{main}). Bulk equilibrium is one condition on two chemical potentials, so it leaves $\mu_{\rm O}$ free. It also makes $\gamma$ a surface property: thickening a thick slab by one formula unit raises $G_{\rm slab}$ by $g$ and the subtracted terms by $\mu_{\rm Hf}+2\mu_{\rm O}$, and these cancel when (\ref{bulk}) holds.

If the two faces differ, the left side of (\ref{excess}) becomes $A(\gamma_{\rm top}+\gamma_{\rm bottom})$. One slab energy then gives the sum alone; separating it needs further information. The energy of a symmetric slab with two copies of one of the faces is enough if that face has the same charge state in both slabs. It is not enough if electrons pass between unlike faces, for example from an oxygen-poor face to an oxygen-rich one.

The value of $g$ must belong to the polymorph and strain state of the slab. This matters for ferroelectric hafnia, whose polar phase is metastable in the bulk. Suppose the reference is too low by $\delta$ per formula unit. Then $\gamma$ is too high by $N_{\rm Hf}\delta/(2A)$. With thickness $t$ and volume $v$ per formula unit, $N_{\rm Hf}=At/v$, so the error grows as
\begin{equation}
\frac{d\gamma}{dt}=\frac{\delta}{2v}.
\end{equation}
For $\delta=0.05$ eV and $v=33.16$ \AA$^3$ the drift is $0.0075$ eV/\AA$^2$ per nanometre, or $0.075$ eV/\AA$^2$ for a 10 nm film.

This term is an error in a surface energy, but it is a real cost when two phases compete. Let phase $a$ lie $\delta$ above phase $m$ in the bulk, and compare films with the same $N_{\rm Hf}$, area and, to good approximation, volume. Their free energies, including oxygen exchange, differ per unit area by
\begin{equation}
\frac{\Delta G_{am}}{A}=\frac{t\delta}{v}+2(\gamma_a-\gamma_m).
\end{equation}
Each $\gamma$ is taken with its own bulk reference. Phase $a$ is favoured below the thickness
\begin{equation}
t_c=\frac{2v(\gamma_m-\gamma_a)}{\delta},
\end{equation}
provided $\gamma_a<\gamma_m$. In the 10 nm example, phase $a$ would need a surface energy lower by $0.075$ eV/\AA$^2$ per face. As long as both bulk phases stay stoichiometric, the oxygen potential moves $t_c$ only if the two phases have different surface compositions, as the slope of $\gamma$ shows. Under strongly reducing conditions bulk oxygen vacancies can also make $\delta$ depend on $\mu_{\rm O}$.

For a slab of fixed composition, define the oxygen excess per unit area of one face as $\Gamma=(N_{\rm O}-2N_{\rm Hf})/(2A)$. Equation (\ref{main}) becomes a straight line,
\begin{equation}
\gamma_i(\mu_{\rm O})=\gamma_i^0-\Gamma_i\mu_{\rm O},
\label{line}
\end{equation}
where $i$ labels the termination and $\gamma_i^0$ is the value at $\mu_{\rm O}=0$. Two lines cross where $\gamma_i^0-\Gamma_i\mu_{\rm O}=\gamma_j^0-\Gamma_j\mu_{\rm O}$, that is, at
\begin{equation}
\mu_{ij}=\frac{\gamma_i^0-\gamma_j^0}{\Gamma_i-\Gamma_j}.
\label{cross}
\end{equation}

At finite temperature a face can exchange oxygen and sample several terminations. Treat its surface cells as independent, now let $A$ be the area of one cell, and set $k_{\rm B}=1$. If configuration $i$ has $\nu_i=A\Gamma_i$ excess oxygen atoms and formation work $w_i=A\gamma_i^0$, then
\begin{equation}
\gamma=-\frac{T}{A}\ln\sum_i e^{-(w_i-\nu_i\mu_{\rm O})/T}.
\label{thermal}
\end{equation}
Differentiating the logarithm brings down $\nu_i/T$ in each term:
\begin{equation}
\frac{d\gamma}{d\mu_{\rm O}}=-\frac{\sum_i\nu_i e^{-(w_i-\nu_i\mu_{\rm O})/T}}{A\sum_i e^{-(w_i-\nu_i\mu_{\rm O})/T}}=-\frac{\langle\nu\rangle}{A}.
\end{equation}
A second derivative acts on numerator and denominator and gives
\begin{equation}
\frac{d^2\gamma}{d\mu_{\rm O}^2}=-\frac{\langle\nu^2\rangle-\langle\nu\rangle^2}{TA}\le0.
\end{equation}
The curve is therefore concave. The sum in (\ref{thermal}) is at least its largest term and at most $W$ times that term, where $W$ is the number of configurations. Hence
\begin{equation}
\min_i\gamma_i-\frac{T}{A}\ln W\le\gamma\le\min_i\gamma_i ,
\end{equation}
and as $T\to0$ the curve becomes the lower envelope of the straight lines.

The accessible range of $\mu_{\rm O}$ is set by competing phases. From here on $\mu_{\rm O}$ is measured from half the energy of an O$_2$ molecule, zero-point energy included, and $\mu_{\rm Hf}$ from hafnium metal. Then $g$ becomes the formation energy $h$ of the oxide, and (\ref{bulk}) reads $\mu_{\rm Hf}=h-2\mu_{\rm O}$. Metal does not precipitate if $\mu_{\rm Hf}\le0$, so $\mu_{\rm O}\ge h/2$. A suboxide HfO$_y$ with formation energy $h_y$ per hafnium does not form if $\mu_{\rm Hf}+y\mu_{\rm O}\le h_y$. Substitution gives $h-(2-y)\mu_{\rm O}\le h_y$, or
\begin{equation}
\mu_{\rm O}\ge\frac{h-h_y}{2-y}.
\label{suboxide}
\end{equation}
This bound is the tighter one when $h_y<yh/2$, that is, when oxygen is bound more strongly in the suboxide than in HfO$_2$. The oxygen-rich end is put at $\mu_{\rm O}=0$ by convention.

For O$_2$ gas the chemical potential follows from the partition function $Z$ of one molecule. An ideal gas of $N$ molecules has free energy $-T\ln(Z^N/N!)$, and its derivative with respect to $N$ is $-T\ln(Z/N)$ for large $N$. The factors in $Z$ are $V/\lambda^3$ for translation, 3 for the electronic spin triplet, $q_{\rm rot}$ and $q_{\rm vib}$. With $V/N=T/p$, and half the molecular value for each atom,
\begin{equation}
\mu_{\rm O}(T,p)=-\frac{T}{2}\ln\!\left[\frac{3T}{p\lambda^3}\,q_{\rm rot}q_{\rm vib}\right],\qquad \lambda=\sqrt{\frac{2\pi}{m T}} .
\label{gas}
\end{equation}
Atomic units are used and $m$ is the molecular mass. For rotational constant $B$ and vibrational quantum $\omega$, $q_{\rm rot}=T/(2B)$ at $T\gg B$, the factor 2 arising because only odd rotational states occur in $^{16}$O$_2$, and $q_{\rm vib}=(1-e^{-\omega/T})^{-1}$. At fixed temperature, changing the pressure from $p_1$ to $p_2$ adds $(T/2)\ln(p_2/p_1)$ to $\mu_{\rm O}$.

A model with round parameters shows how these pieces combine. It is an unrelaxed fluorite (001) slab with cell edge $a=5.1$ \AA, so $A=a^2=26.01$ \AA$^2$. Each hafnium layer has two atoms per surface cell and each interior oxygen layer has four. Each face carries $\theta=0,\dots,4$ terminal oxygens. The energy, measured from the elements, is
\begin{align}
E={}&-b\sum_{\rm O}\sqrt{z/4}+c\sum_{\rm Hf}(8-Z)^2\nonumber\\
&+u_e\max(Q,0)+u_h\max(-Q,0),
\end{align}
where $z$ and $Z$ count the nearest neighbours of an oxygen and a hafnium atom, and $Q=4N_{\rm Hf}-2N_{\rm O}$ counts electrons left over after every oxygen has taken two. The parameters are $b=5.7$, $c=0.05$, $u_e=0.3$ and $u_h=2.6$ eV. In the bulk $z=4$, $Z=8$ and $Q=0$, so $g=h=-2b=-11.4$ eV. Static energies stand in for Gibbs energies.

A slab with $n\ge2$ hafnium layers has $N_{\rm Hf}=2n$ and $N_{\rm O}=4(n-1)+2\theta$, which gives $\nu=\theta-2$ per face. A terminal oxygen has two neighbours and contributes $-b/\sqrt2$. The two outer hafnium atoms on each face have $Z=4+\theta$. Also $Q=4(2-\theta)$, or $2(2-\theta)$ electrons per face. For $\theta\le2$,
\begin{align}
2A\gamma^0&=E-N_{\rm Hf}g\nonumber\\
&=-4b(n-1)-\sqrt2\,b\theta+4c(4-\theta)^2+4u_e(2-\theta)+4bn,\nonumber\\
A\gamma^0&=2b-\frac{b\theta}{\sqrt2}+2c(4-\theta)^2+2u_e(2-\theta).
\label{model}
\end{align}
The thickness has dropped out. For $\theta>2$ the last term is replaced by $2u_h(\theta-2)$.

Take ten layers with one terminal oxygen per face: $N_{\rm Hf}=20$, $N_{\rm O}=38$ and $E=-210.261$ eV. Two oxygens are missing in all, one per face, and
\begin{equation}
\gamma=\frac{-210.261+20(11.4)+2\mu_{\rm O}}{2(26.01)}
=0.3410+\frac{\mu_{\rm O}}{26.01},
\end{equation}
with $\gamma$ in eV/\AA$^2$ and $\mu_{\rm O}$ in eV. The stoichiometric face, $\theta=2$, has $\gamma=0.1438$ eV/\AA$^2$, or $2.30$ J/m$^2$, at every $\mu_{\rm O}$. The two lines meet at $\mu_{\rm O}=-5.13$ eV. From (\ref{model}), the crossing between $\theta$ and $\theta+1$ for $\theta=0,1$ is
\begin{equation}
\mu_{\theta,\theta+1}=-\frac{b}{\sqrt2}-2c(7-2\theta)-2u_e .
\end{equation}
Removing the last terminal oxygen therefore requires a potential lower by $4c=0.2$ eV, and that crossing lies at $-5.33$ eV. On the oxygen-rich side the first crossing is at $+0.87$ eV, beyond the chosen end of the range.

Pure metal would put the lower limit at $h/2=-5.70$ eV. A suboxide Hf$_6$O with a rough formation energy of $-6.0$ eV has $y=1/6$ and $h_y=-1.0$ eV, and (\ref{suboxide}) raises the limit to $-5.67$ eV. Among the five flat terminations, both reduced ones thus have an interval inside the window where they are lowest. This ranking excludes faceting. The same model gives $0.0722$ eV/\AA$^2$ for the (111) face, so a stoichiometric (001) face broken into \{111\} facets costs about $\sqrt3\times0.0722=0.125$ eV/\AA$^2$ per projected area. That is below the flat $\theta=2$ face everywhere and below $\theta=1$ throughout its interval; $\theta=0$ drops below it only for $\mu_{\rm O}\lesssim-5.47$ eV. The crossings discussed here apply to a face that is kept flat. At this limit the hafnium-ended face is lowest, at $0.110$ eV/\AA$^2$ or $1.76$ J/m$^2$. It is still positive, so the model crystal does not gain energy by creating more of this surface.

Complementary terminations give a further case. Cutting a stoichiometric crystal into a neutral hafnium-ended block and a neutral block with full oxygen layers on its faces conserves atoms. The excesses $-2$ and $+2$ cancel, so the sum of the two surface energies is independent of $\mu_{\rm O}$: $0.5459+0.2183=0.7642$ eV/\AA$^2$. Their separate values still depend on the reservoir.

Now anneal the slab at 773 K in $10^{-6}$ Torr of O$_2$. Equation (\ref{gas}) gives $\mu_{\rm O}=-1.50$ eV, and the stoichiometric face is the lowest of the five flat terminations; the face with one terminal oxygen lies at $0.283$ eV/\AA$^2$. To reach the reducing crossing at the same temperature, the pressure must satisfy
\begin{equation}
\log_{10}\frac{p}{\rm Torr}=-6+\frac{2(-5.131+1.498)}{0.0666\ln10}\simeq-53.4 .
\end{equation}
An ideal gas at that pressure has one molecule in about $2\times10^{31}$ m$^3$. At 773 K, lowering the pressure of pure O$_2$ is therefore no practical route to this reduced surface. At that temperature another reservoir, such as a metal that binds oxygen strongly enough, would have to set $\mu_{\rm O}$.

Near a crossing, temperature mixes the terminations. At $\mu_{\rm O}=-5.2$ eV and 773 K the lowest line has excess $-1$, but the thermal mean is $-0.685$ per cell. The stoichiometric face is only about $0.07$ eV per cell higher, close to the thermal energy of $0.0666$ eV, and in the independent-cell count it has six arrangements of its terminal oxygens against four. When hafnium coordination and charge are shared between neighbouring cells, fewer arrangements are degenerate, but the thermal mean barely changes, to $-0.684$. The slope of $\gamma$ is correspondingly $0.685/26.01=0.0263$ \AA$^{-2}$.

The cell edge, formation energy and anneal temperature are in the rough range of hafnia films, but the coordination energies are model choices, so the surface energies are not predictions for real faces. Relaxation and reconstruction are absent. A memory capacitor also has electrode interfaces in place of free, neutral surfaces. If the two electrons left by each missing oxygen drop into an electrode level 1 eV lower, the reducing crossing moves up by 2 eV to $-3.13$ eV, with the electrostatic cost of charge separation neglected. This is an upper bound. Two electrons per cell amount to 123 $\mu$C/cm$^2$, and moving them across a gap $d$ of relative permittivity $\varepsilon$ costs about $13.9\,(d/\text{\AA})/\varepsilon$ eV per cell. The net shift is about 1.1 eV for $\varepsilon=30$ and $d=2$ \AA, and about 0.2 eV for $\varepsilon=5$ at the same gap, where only part of the charge is transferred. Even with the full 2 eV the corresponding O$_2$ pressure is only about $10^{-27}$ Torr.

Polarization is a second omission, since the cubic model phase has none. A ferroelectric film with rough values of 20 $\mu$C/cm$^2$ and relative permittivity 30 would, if unscreened and held at this polarization, carry a field of 7.5 MV/cm, above a rough breakdown field of 4 MV/cm. In a 10 nm film the field energy is $0.0235$ eV/\AA$^2$ per face, 16\% of the stoichiometric surface energy. Screening by doubly charged oxygen defects alone would change the oxygen content by $0.16$ atom per surface cell, with opposite signs on the two faces. Surface composition and polarization are then coupled, and a neutral-slab energy is insufficient.

The thermal corrections are smaller. At the anneal, the arrangements of terminal oxygen lower $\gamma$ by $0.005$ eV/\AA$^2$, and softening the vibrations of the two terminal oxygens from 50 to 35 meV lowers it by $0.006$ eV/\AA$^2$; each is about 3--4\% of the stoichiometric value. Removing a terminal oxygen also removes its negative vibrational free energy. With all other modes unchanged, this moves the reducing crossing down by $0.05$ eV if the three modes of that atom stay at 50 meV, or by $0.13$ eV if they are softened to 35 meV. The pressure--volume term at 760 Torr is $2\times10^{-5}$ eV per formula unit. The numerical output gives the surface energies of all five terminations at $\mu_{\rm O}=0$, at the anneal and at the suboxide limit.

\section*{Computed values}
\begin{verbatim}
cell edge 5.10 A; face area 26.01 A^2
O binding 5.70 eV; Hf cost 0.05 eV
electron cost 0.30 eV; hole cost 2.60 eV
bulk HfO2 energy -11.400 eV per formula unit
volume per formula unit 33.16 A^3
slab with 1 terminal O: N_Hf 20, N_O 38
its energy -210.261 eV
gamma in eV/A^2 at mu_O = 0, anneal, Hf-rich limit:
  0 terminal O, excess -2 per face: 0.5459, 0.4307, 0.1097
  1 terminal O, excess -1 per face: 0.3410, 0.2834, 0.1229
  2 terminal O, excess +0 per face: 0.1438, 0.1438, 0.1438
  3 terminal O, excess +1 per face: 0.1772, 0.2348, 0.3953
  4 terminal O, excess +2 per face: 0.2183, 0.3335, 0.6545
stoichiometric gamma 2.303 J/m^2
Hf-ended gamma at limit 1.758 J/m^2
cleavage sum, Hf-ended + O-ended 0.7642 eV/A^2
crossing 0 to 1 terminal O: mu_O -5.331 eV
crossing 1 to 2 terminal O: mu_O -5.131 eV
crossing 2 to 3 terminal O: mu_O 0.869 eV
crossing 3 to 4 terminal O: mu_O 1.069 eV
pure Hf limit -5.700 eV
Hf6O energy -6.0 eV; its limit -5.673 eV
anneal 773 K, O2 pressure 1e-06 Torr
mu_O of gas at anneal -1.498 eV; kT 0.0666 eV
log10(O2 pressure/Torr) to reduce surface -53.4
log10(volume per O2 molecule/m^3) there 31.3
at mu_O -5.2 eV: mean O excess -0.685 per cell
  slope of gamma 0.02632 1/A^2; number variance 0.261
electrode level drop 1.0 eV: crossing -3.131 eV
  log10(O2 pressure/Torr) then -27.3
configurational shift at anneal -0.0046 eV/A^2
O mode quanta 50 and 35 meV
vibrational free energy per lattice O -0.053 eV
shift from softened surface O -0.0057 eV/A^2
pV term at 760 Torr 2.1e-05 eV per formula unit
reference error 0.05 eV: drift 0.00754 eV/A^2 per nm
  drift over 10 nm 0.0754 eV/A^2
polarization 20 uC/cm^2; permittivity 30
unscreened field 7.53 MV/cm
rough breakdown field 4.0 MV/cm
field energy per face, 10 nm film 0.0235 eV/A^2
O change that screens it 0.162 per surface cell
\end{verbatim}
